# Ohmic resistance of an inlaid disk at uniform current: a program that tests the result

```python
"""Ohmic resistance of an inlaid disk electrode in an insulating plane.

Result under test: uniform current gives an area-averaged resistance
R_u = 8/(3 pi^2 kappa a), which is 32/(3 pi^2) times the primary
resistance R_p = 1/(4 kappa a).
a: disk radius; kappa: solution conductivity; y: interfacial admittance
per area; J = a*y/kappa; Z_e: total impedance minus 1/(y*pi*a^2).
Dimensionless tests use a = kappa = 1. The example uses cm, S, A, V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipe, ellipkm1, eval_legendre, j1

PI = np.pi


def surface_integral(r, weighted_current, z=0.0):
    """Potential from ring sources; weighted_current(eta) = eta*i.

    The source radius is sin(t), and eta = cos(t).
    """
    def integrand(t):
        s = np.sin(t)
        far2 = (r + s)**2 + z**2
        near2 = (r - s)**2 + z**2
        ring = 4 * ellipkm1(near2 / far2) / np.sqrt(far2)
        return weighted_current(np.cos(t)) * s * ring / (2 * PI)

    cuts = [0.0, PI / 2]
    if 0 < r < 1:
        cuts.insert(1, np.arcsin(r))
    return sum(quad(integrand, lo, hi, epsabs=1e-10, epsrel=1e-10,
                    limit=200)[0] for lo, hi in zip(cuts[:-1], cuts[1:]))


def uniform(eta):
    return eta


def primary(eta):
    return 1 / (2 * PI)


Ru = 8 / (3 * PI**2)
Rp = 1 / 4

# Surface potential and boundary flux of the uniform-current solution
for r in (0.1, 0.5, 0.9):
    direct = surface_integral(r, uniform)
    assert abs(direct - 2 / PI * ellipe(r**2)) < 1e-7
h = 0.01
for r, expected in ((0.5, 1.0), (1.5, 0.0)):
    p0, p1, p2 = [surface_integral(r, uniform, k * h) for k in range(3)]
    flux = -(-3 * p0 + 4 * p1 - p2) / (2 * h)
    assert abs(flux - expected) < 1e-4

# Area average by direct sources and by a Hankel integral
x, w = np.polynomial.legendre.leggauss(40)
radii = (x + 1) / 2
potentials = np.array([surface_integral(r, uniform) for r in radii])
R_direct = np.sum(w * radii * potentials) / PI
# The omitted tail beyond 200 is below 1e-5
hankel = quad(lambda t: (j1(t) / t)**2, 1e-10, 200, limit=1000)[0]
R_hankel = 2 * hankel / PI
assert abs(R_direct - Ru) < 1e-5
assert abs(R_hankel - Ru) < 2e-5

# The primary current must make the disk an equipotential
primary_values = [surface_integral(r, primary) for r in (0.1, 0.5, 0.9)]
assert np.max(np.abs(np.array(primary_values) - Rp)) < 1e-7

# Spheroidal modes and their current-to-potential relation
N = 80
mode = np.arange(N)
ratio = np.ones(N)
for n in range(1, N):
    ratio[n] = ratio[n - 1] * 2 * n / (2 * n - 1)
strength = 2 / PI * ratio**2
for n in (1, 2, 3):
    for r in (0.3, 0.8):
        value = surface_integral(
            r, lambda e: strength[n] * eval_legendre(2 * n, e))
        target = eval_legendre(2 * n, np.sqrt(1 - r**2))
        assert abs(value - target) < 1e-6

xg, wg = np.polynomial.legendre.leggauss(200)
eta = (xg + 1) / 2
legendre = np.array([eval_legendre(2 * n, eta) for n in mode])
overlap = (legendre * (wg / 2 * eta)) @ legendre.T


def ohmic_impedance(J, size=N):
    """Return kappa*a*Z_e for a uniform interfacial admittance."""
    G = overlap[:size, :size]
    matrix = np.diag(strength[:size] / (4 * mode[:size] + 1)) + J * G
    coefficients = np.linalg.solve(matrix, J * G[:, 0])
    return 1 / (4 * coefficients[0]) - 1 / (PI * J)


# Limits, bounds and monotonic fall for real interfacial admittance
J_list = [0.01, 0.1, 1.0, 10.0, 100.0, 1000.0]
Z_list = np.array([ohmic_impedance(J) for J in J_list])
assert abs(ohmic_impedance(1e-4) - Ru) < 1e-5
assert abs(Z_list[-1] - Rp) < 2e-3
assert np.all(Z_list < Ru) and np.all(Z_list > Rp)
assert np.all(np.diff(Z_list) < 0)
mean_u = np.sum(w * radii * potentials)
variance_u = np.sum(w * radii * potentials**2) - mean_u**2
slope = (Ru - Z_list[0]) / J_list[0]
assert abs(slope / (variance_u / PI) - 1) < 0.02

# Rough typical acid copper plating bath and rotating copper disk
a = 0.25             # cm
kappa = 0.5          # S/cm
current = 0.010      # A/cm2
temperature = 298.15 # K
alpha = 0.5
capacitance = 30e-6  # F/cm2
concentration = 2.5e-4  # mol/cm3
diffusivity = 5e-6   # cm2/s
viscosity = 0.01     # cm2/s
rpm = 1600.0
counter = 5.0        # cm
recess = 0.002       # cm
kappa_slope = 0.01   # 1/K
heat_conductivity = 0.006  # W/(cm K)
metal_resistivity = 1.7e-6 # ohm cm
metal_length = 1.0   # cm

F = const.physical_constants['Faraday constant'][0]
area = PI * a**2
scale = 1 / (kappa * a)
R_uniform = Ru * scale
R_primary = Rp * scale
gap = R_uniform - R_primary
kinetic_voltage = const.R * temperature / (alpha * F)
Rct = kinetic_voltage / current
J_dc = a / (kappa * Rct)
R_dc = ohmic_impedance(J_dc) * scale
assert R_primary < R_dc < R_uniform
f_cross = kappa / (2 * PI * capacitance * a)
frequencies = [10.0, 100.0, 1e3, 1e4, 1e5, 1e6]
Z_freq = []
for f in frequencies:
    J = a / kappa * (1 / Rct + 2j * PI * f * capacitance)
    fine = ohmic_impedance(J)
    assert abs(fine - ohmic_impedance(J, 40)) < 1e-4
    Z_freq.append(fine * scale)
assert abs(Z_freq[-1].real / scale - Rp) < 3e-3

# Sizes of effects outside the ideal ohmic model
omega_rot = 2 * PI * rpm / 60
i_limit = (0.62 * 2 * F * diffusivity**(2 / 3) * viscosity**(-1 / 6)
           * omega_rot**0.5 * concentration)
layer = 2 * F * diffusivity * concentration / i_limit
R_diff = kinetic_voltage / (i_limit - current) / area
q = np.sqrt(2j * PI * 100 * layer**2 / diffusivity)
Z_diff_100 = R_diff * np.tanh(q) / q
spread = current * a / kappa * (1 - 2 / PI)
R_counter = 1 / (2 * PI * kappa * counter)
R_recess = recess / (kappa * area)
R_layer = layer / (kappa * area) * current / i_limit
R_temperature = R_uniform * kappa_slope
power = (current * area)**2 * R_uniform
heating = power / (4 * heat_conductivity * a)
R_metal = metal_resistivity * metal_length / area

print(f"R_u*kappa*a, formula: {Ru:.6f}")
print(f"R_u*kappa*a, direct sources: {R_direct:.6f}")
print(f"R_u*kappa*a, Hankel integral: {R_hankel:.6f}")
print(f"R_p*kappa*a, direct sources: {primary_values[1]:.6f}")
print(f"R_u/R_p: {Ru / Rp:.6f}")
print(f"centre potential/I, times kappa*a: {1 / PI:.6f}")
print(f"edge potential/I, times kappa*a: {2 / PI**2:.6f}")
print(f"variance of u: {variance_u:.6f}")
for J, Z in zip(J_list, Z_list):
    print(f"J = {J:g}: Z_e*kappa*a = {Z:.6f}")
print(f"disk radius: {a:.3f} cm; area: {area:.5f} cm2")
print(f"conductivity: {kappa:.2f} S/cm")
print(f"current density: {current:.3f} A/cm2")
print(f"temperature: {temperature:.2f} K; alpha: {alpha:.2f}")
print(f"capacitance: {capacitance * 1e6:.1f} uF/cm2")
print(f"copper ion concentration: {concentration:.2e} mol/cm3")
print(f"diffusivity: {diffusivity:.1e} cm2/s")
print(f"kinematic viscosity: {viscosity:.3f} cm2/s")
print(f"rotation rate: {rpm:.0f} rpm")
print(f"primary resistance: {R_primary:.4f} ohm")
print(f"uniform-current resistance: {R_uniform:.4f} ohm")
print(f"resistance gap: {gap:.4f} ohm")
print(f"Tafel charge-transfer resistance: {Rct:.4f} ohm cm2")
print(f"J from charge transfer: {J_dc:.5f}")
print(f"ohmic resistance at dc: {R_dc:.4f} ohm")
print(f"crossover frequency: {f_cross:.0f} Hz")
for f, Z in zip(frequencies, Z_freq):
    print(f"{f:.0f} Hz: Z_e = {Z.real:.4f} {Z.imag:+.4f}j ohm")
print(f"limiting current density: {i_limit:.4f} A/cm2")
print(f"diffusion layer thickness: {layer:.3e} cm")
print(f"diffusion resistance at dc: {R_diff:.4f} ohm")
print(f"diffusion |Z| at 100 Hz: {abs(Z_diff_100):.4f} ohm")
print(f"centre-edge potential difference: {spread:.6f} V")
print(f"that over kinetic voltage: {spread / kinetic_voltage:.4f}")
print(f"counter at {counter:.1f} cm removes: {R_counter:.4f} ohm")
print(f"recess of {recess:.4f} cm, as uniform column: {R_recess:.4f} ohm")
print(f"altered layer conductivity, scale: {R_layer:.2e} ohm")
print(f"conductivity slope, rough: {kappa_slope:.3f} 1/K")
print(f"resistance change for 1 K: {R_temperature:.4f} ohm")
print(f"thermal conductivity: {heat_conductivity:.4f} W/(cm K)")
print(f"ohmic self-heating scale: {heating:.2e} K")
print(f"metal resistivity: {metal_resistivity:.1e} ohm cm")
print(f"metal length: {metal_length:.1f} cm; R: {R_metal:.2e} ohm")
print("finished without a failed check")
```

Output:

```
R_u*kappa*a, formula: 0.270190
R_u*kappa*a, direct sources: 0.270190
R_u*kappa*a, Hankel integral: 0.270187
R_p*kappa*a, direct sources: 0.250000
R_u/R_p: 1.080759
centre potential/I, times kappa*a: 0.318310
edge potential/I, times kappa*a: 0.202642
variance of u: 0.009736
J = 0.01: Z_e*kappa*a = 0.270159
J = 0.1: Z_e*kappa*a = 0.269886
J = 1: Z_e*kappa*a = 0.267610
J = 10: Z_e*kappa*a = 0.259316
J = 100: Z_e*kappa*a = 0.252394
J = 1000: Z_e*kappa*a = 0.250414
disk radius: 0.250 cm; area: 0.19635 cm2
conductivity: 0.50 S/cm
current density: 0.010 A/cm2
temperature: 298.15 K; alpha: 0.50
capacitance: 30.0 uF/cm2
copper ion concentration: 2.50e-04 mol/cm3
diffusivity: 5.0e-06 cm2/s
kinematic viscosity: 0.010 cm2/s
rotation rate: 1600 rpm
primary resistance: 2.0000 ohm
uniform-current resistance: 2.1615 ohm
resistance gap: 0.1615 ohm
Tafel charge-transfer resistance: 5.1385 ohm cm2
J from charge transfer: 0.09730
ohmic resistance at dc: 2.1592 ohm
crossover frequency: 10610 Hz
10 Hz: Z_e = 2.1592 -0.0000j ohm
100 Hz: Z_e = 2.1592 -0.0002j ohm
1000 Hz: Z_e = 2.1591 -0.0022j ohm
10000 Hz: Z_e = 2.1551 -0.0216j ohm
100000 Hz: Z_e = 2.0699 -0.0604j ohm
1000000 Hz: Z_e = 2.0098 -0.0195j ohm
limiting current density: 0.2439 A/cm2
diffusion layer thickness: 9.890e-04 cm
diffusion resistance at dc: 1.1189 ohm
diffusion |Z| at 100 Hz: 0.1009 ohm
centre-edge potential difference: 0.001817 V
that over kinetic voltage: 0.0354
counter at 5.0 cm removes: 0.0637 ohm
recess of 0.0020 cm, as uniform column: 0.0204 ohm
altered layer conductivity, scale: 4.13e-04 ohm
conductivity slope, rough: 0.010 1/K
resistance change for 1 K: 0.0216 ohm
thermal conductivity: 0.0060 W/(cm K)
ohmic self-heating scale: 1.39e-03 K
metal resistivity: 1.7e-06 ohm cm
metal length: 1.0 cm; R: 8.66e-06 ohm
finished without a failed check
```
